# Crystal momentum conservation in repulsion integrals over Gaussian Bloch sums: a numerical check

```python
"""
Result under test: repulsion integrals over Bloch sums,
  (m k1, n k2 | l k3, s k4) = double integral of
  conj(phi_mk1) phi_nk2 (r)  v(r-r')  conj(phi_lk3) phi_sk4 (r'),
vanish unless -k1+k2-k3+k4 is a reciprocal lattice vector. Hence Nk^3
four-index blocks, and with density fitting Nk^2 three-index blocks.

phi_mk(r) = Nk^(-1/2) sum_T exp(i k.T) phi_m(r-T), T = lattice vectors.
Integrals run over the Born-von Karman (BvK) region of Nk cells; v is the
periodic Coulomb kernel with its G=0 component dropped.
Lengths in angstrom, energies in eV, k in units of reciprocal vectors.
All integrals are done by quadrature on a real-space grid of the region.
"""
from itertools import product
import numpy as np
from scipy.constants import e, epsilon_0, angstrom
from scipy.special import erf

COULOMB = e / (4 * np.pi * epsilon_0) / angstrom      # eV angstrom
cell = np.array([3.0, 2.5, 2.5])
mesh = np.array([3, 2, 1])
cells = np.array(list(product(*[range(m) for m in mesh])))
Nk = len(cells)
POINTS = 12                                           # per cell and axis
ZERO = 1e-8                                           # eV, block threshold

# a Gaussian is (centre, exponent, power of x, prefactor)
site_A = np.array([0.0, 0.0, 0.0])
site_B = np.array([1.2, 0.5, 0.3])
exp_s, exp_p = 1.0, 0.8
orbitals = [
    (site_A, exp_s, 0, (2 * exp_s / np.pi) ** 0.75),
    (site_B, exp_p, 1, 2 * np.sqrt(exp_p) * (2 * exp_p / np.pi) ** 0.75)]
n_orb = len(orbitals)
aux_small = [(c, a, p, 1.0) for c in (site_A, site_B)
             for a in (2.0, 0.8) for p in (0, 1, 2)]
half_y, half_z = np.array([0, 1.25, 0]), np.array([0, 0, 1.25])
aux_large = aux_small + [(c + h, 1.8, p, 1.0) for c in (site_A, site_B)
                         for h in (half_y, half_z) for p in (0, 1)]
n_aux = len(aux_large)


def periodic_sum(gaussian, period, k, points=POINTS):
    """Sum of translated Gaussians with phases exp(2 pi i k n) per axis."""
    centre, exponent, power, prefactor = gaussian
    n = np.arange(-12, 13)
    factors = []
    for i in range(3):
        x = np.arange(mesh[i] * points) * cell[i] / points
        d = x[:, None] - centre[i] - n[None, :] * period[i]
        g = np.exp(-exponent * d**2)
        if i == 0:
            g = g * d**power
        factors.append(g @ np.exp(2j * np.pi * k[i] * n))
    return prefactor * np.einsum('x,y,z->xyz', *factors)


def bloch_set(gaussians, kpoints, points=POINTS):
    return np.array([periodic_sum(g, cell, k, points) / np.sqrt(Nk)
                     for k in kpoints for g in gaussians])


def site_set(gaussians):
    """BvK-periodic functions, one per cell and Gaussian."""
    return np.array([periodic_sum((g[0] + T * cell,) + g[1:],
                                  mesh * cell, np.zeros(3))
                     for T in cells for g in gaussians])


def pair_densities(functions):
    pairs = functions.conj()[:, None] * functions[None]
    return pairs.reshape((-1,) + functions.shape[1:])


def repulsion(left, right):
    """Matrix of double integrals left(r) v(r-r') right(r'), in eV."""
    points = right.shape[1] // mesh[0]
    G = np.meshgrid(*[2 * np.pi * np.fft.fftfreq(right.shape[i + 1],
                                                 cell[i] / points)
                      for i in range(3)], indexing='ij')
    G2 = G[0]**2 + G[1]**2 + G[2]**2
    G2[0, 0, 0] = 1.0
    kernel = 4 * np.pi * COULOMB / G2
    kernel[0, 0, 0] = 0.0
    potential = np.fft.ifftn(kernel * np.fft.fftn(right, axes=(1, 2, 3)),
                             axes=(1, 2, 3))
    dV = np.prod(cell) / points**3
    return left.reshape(len(left), -1) @ potential.reshape(
        len(right), -1).T * dV


def four_index_blocks(W):
    shape = (Nk, n_orb) * 4
    return np.abs(W.reshape(shape)).max(axis=(1, 3, 5, 7))


def is_reciprocal(k):
    return np.all(np.abs(k - np.round(k)) < 1e-9, axis=-1)


def momentum_sum(k):
    return (-k[:, None, None, None] + k[None, :, None, None]
            - k[None, None, :, None] + k[None, None, None, :])


# --- Coulomb kernel against a real-space lattice sum (neutral density) ---
widths, charges = (2.0, 1.2), (1.0, -1.0)
neutral = sum(c * periodic_sum((site_A, w, 0, (w / np.pi)**1.5),
                               mesh * cell, np.zeros(3))
              for w, c in zip(widths, charges))[None]
grid_energy = repulsion(neutral, neutral)[0, 0].real
lattice_energy = 0.0
for R in product(range(-6, 7), repeat=3):
    dist = np.linalg.norm(np.array(R) * mesh * cell)
    for (w1, c1), (w2, c2) in product(list(zip(widths, charges)), repeat=2):
        a = np.sqrt(w1 * w2 / (w1 + w2))
        lattice_energy += COULOMB * c1 * c2 * (
            erf(a * dist) / dist if dist > 0 else 2 * a / np.sqrt(np.pi))
assert abs(grid_energy - lattice_energy) < 1e-6

# --- all Nk^4 blocks by quadrature, without using the conservation law ---
k = cells / mesh
bloch = bloch_set(orbitals, k)
pairs = pair_densities(bloch)
W = repulsion(pairs, pairs)
blocks = four_index_blocks(W)
total = momentum_sum(k)
allowed = is_reciprocal(total)
assert np.array_equal(blocks > ZERO, allowed)
n_four = int((blocks > ZERO).sum())
assert n_four == Nk**3
umklapp = int(((blocks > ZERO) & (np.abs(total).max(axis=-1) > 0.5)).sum())
assert umklapp > 0

# grid convergence
fine = pair_densities(bloch_set(orbitals, k, 16))
grid_change = np.abs(repulsion(fine, fine) - W).max()
del fine
assert grid_change < 1e-5

# phase of a pair density under a lattice translation along x
pairs6 = pairs.reshape((Nk, n_orb, Nk, n_orb) + pairs.shape[1:])
moved = np.roll(pairs6, -POINTS, axis=4)
phase_x = np.exp(2j * np.pi * (k[None, :, 0] - k[:, None, 0]))
assert np.allclose(moved, phase_x[:, None, :, None, None, None, None]
                   * pairs6, atol=1e-11)

# shifted mesh: same counts
k_shifted = (cells + np.array([0.5, 0.3, 0.2])) / mesh
pairs_shifted = pair_densities(bloch_set(orbitals, k_shifted))
blocks_shifted = four_index_blocks(repulsion(pairs_shifted, pairs_shifted))
assert np.array_equal(blocks_shifted > ZERO,
                      is_reciprocal(momentum_sum(k_shifted)))
n_four_shifted = int((blocks_shifted > ZERO).sum())
assert n_four_shifted == Nk**3

# mesh with one point removed: not closed, fewer blocks than M^3
M = Nk - 1
n_incomplete = int((blocks[1:, 1:, 1:, 1:] > ZERO).sum())
assert n_incomplete < M**3

# --- surviving blocks from site integrals with the first cell fixed ---
sites = site_set(orbitals)
site_pairs = pair_densities(sites)
V = repulsion(site_pairs, site_pairs).reshape((Nk, n_orb) * 4)[0]
phase = np.exp(2j * np.pi * k @ cells.T)
reduced = np.einsum('mXnYlZs,jX,kY,hZ->jkhmnls', V, phase, phase.conj(),
                    phase, optimize=True) / Nk
W8 = W.reshape((Nk, n_orb) * 4)
for i, j, m, h in np.argwhere(allowed):
    assert np.allclose(W8[i, :, j, :, m, :, h, :], reduced[j, m, h],
                       atol=1e-8)

# --- cause: displace one Gaussian in one cell, forbidden blocks appear ---
displacement = 0.1
broken = sites.copy()
broken[0] = periodic_sum((site_A + np.array([displacement, 0, 0]),)
                         + orbitals[0][1:], mesh * cell, np.zeros(3))


def from_sites(s):
    s = s.reshape((Nk, n_orb) + s.shape[1:])
    b = np.einsum('kT,Tmxyz->kmxyz', phase, s) / np.sqrt(Nk)
    return b.reshape((-1,) + b.shape[2:])


assert np.allclose(from_sites(sites), bloch, atol=1e-11)
broken_pairs = pair_densities(from_sites(broken))
broken_blocks = four_index_blocks(repulsion(broken_pairs, broken_pairs))
broken_max = broken_blocks[~allowed].max()
assert broken_max > 1e-3

# --- density fitting: three-index and two-index blocks ---
aux = bloch_set(aux_large, k)
B = repulsion(aux.conj(), pairs)
J = repulsion(aux.conj(), aux)


def three_index_blocks(B_matrix):
    return np.abs(B_matrix.reshape(Nk, n_aux, Nk, n_orb, Nk, n_orb)
                  ).max(axis=(1, 3, 5))


def three_index_rule(kpts):
    return is_reciprocal(k[:, None, None] + kpts[None, :, None]
                         - kpts[None, None, :])


blocks3 = three_index_blocks(B)
assert np.array_equal(blocks3 > ZERO, three_index_rule(k))
n_three = int((blocks3 > ZERO).sum())
assert n_three == Nk**2
blocks3_shifted = three_index_blocks(repulsion(aux.conj(), pairs_shifted))
assert np.array_equal(blocks3_shifted > ZERO, three_index_rule(k_shifted))
assert (blocks3_shifted > ZERO).sum() == Nk**2
J4 = J.reshape(Nk, n_aux, Nk, n_aux)
blocks2 = np.abs(J4).max(axis=(1, 3))
assert np.array_equal(blocks2 > ZERO, np.eye(Nk, dtype=bool))
n_two = int((blocks2 > ZERO).sum())

index = {tuple(c): i for i, c in enumerate(cells)}
B6 = B.reshape(Nk, n_aux, Nk, n_orb, Nk, n_orb)


def fit_by_momentum(used):
    """Fitted integrals from the Nk^2 blocks, first `used` aux functions."""
    fitted = np.zeros_like(W8)
    for i, j, m, h in np.argwhere(allowed):
        q = index[tuple((cells[j] - cells[i]) % mesh)]
        minus_q = index[tuple((cells[i] - cells[j]) % mesh)]
        left = B6[q, :used, i, :, j, :].reshape(used, -1)
        right = B6[minus_q, :used, m, :, h, :].reshape(used, -1)
        metric = J4[minus_q, :used, minus_q, :used]
        value = left.T @ np.linalg.solve(metric, right)
        fitted[i, :, j, :, m, :, h, :] = value.reshape((n_orb,) * 4)
    return fitted


fit_large = fit_by_momentum(n_aux)
fit_small = fit_by_momentum(len(aux_small))

# unrestricted fit in all auxiliary functions of the BvK region
aux_sites = site_set(aux_large)
B_sites = repulsion(aux_sites, pairs)
J_sites = repulsion(aux_sites, aux_sites)
fit_free = B_sites.T @ np.linalg.solve(J_sites, B_sites)
fit_difference = np.abs(fit_free - fit_large.reshape(W.shape)).max()
assert fit_difference < 1e-6


def error_matrix(fitted):
    """Hermitian error form: left pair density complex conjugated."""
    n = Nk * n_orb
    E = (W8 - fitted).reshape(n, n, n, n).transpose(1, 0, 2, 3)
    return E.reshape(n * n, n * n)


errors = []
for fitted in (fit_small, fit_large):
    E = error_matrix(fitted)
    assert np.allclose(E, E.conj().T, atol=1e-6)
    assert np.linalg.eigvalsh(E).min() > -1e-6
    assert abs(np.abs(E).max() - np.diag(E).real.max()) < 1e-6
    errors.append(np.abs(E).max())
assert errors[1] < errors[0]

# --- printed example ---
i1, i2, i3 = index[(1, 0, 0)], index[(2, 1, 0)], index[(2, 0, 0)]


def show(v):
    return '(' + ', '.join(f'{x:.4f}' for x in v) + ')'


print('cell edges (angstrom):', *cell)
print('k mesh:', *mesh, ' Nk =', Nk)
print('site of s Gaussian (angstrom):', *site_A)
print('site of p_x Gaussian (angstrom):', *site_B)
print(f'exponents s, p_x (angstrom^-2): {exp_s} {exp_p}')
print('grid points per cell and axis:', POINTS)
print(f'Coulomb constant (eV angstrom): {COULOMB:.4f}')
print(f'kernel test, grid (eV): {grid_energy:.6f}')
print(f'kernel test, lattice sum (eV): {lattice_energy:.6f}')
print(f'largest change on finer grid (eV): {grid_change:.1e}')
print('k1 =', show(k[i1]), ' k2 =', show(k[i2]), ' k3 =', show(k[i3]))
print('k4, -k1+k2-k3+k4, largest |integral| in block (eV):')
for h in range(Nk):
    print(' ', show(k[h]), show(total[i1, i2, i3, h] + 0.0),
          f'{blocks[i1, i2, i3, h]:.2e}')
i4 = int(np.argmax(blocks[i1, i2, i3]))
direct = W8[i1, 0, i2, 0, i3, 0, i4, 0]
site_sum = reduced[i2, i3, i4, 0, 0, 0, 0]
fit_value = fit_large[i1, 0, i2, 0, i3, 0, i4, 0]
print(f'(ss|ss) of surviving block, direct (eV): {direct.real:.6f}')
print(f'(ss|ss) from site sum (eV): {site_sum.real:.6f}')
print(f'(ss|ss) density fitted (eV): {fit_value.real:.6f}')
print('four-index blocks, all:', Nk**4)
print('four-index blocks, nonzero:', n_four)
print('  of these with nonzero reciprocal vector:', umklapp)
print('four-index blocks, nonzero, shifted mesh:', n_four_shifted)
print(f'largest forbidden integral (eV): {blocks[~allowed].max():.1e}')
print(f'smallest allowed block maximum (eV): {blocks[allowed].min():.4f}')
print(f'one point removed: M = {M}, M^3 = {M**3}, nonzero = {n_incomplete}')
print(f'displacement of one Gaussian (angstrom): {displacement}')
print(f'largest forbidden integral then (eV): {broken_max:.4f}')
print('three-index blocks, all:', Nk**3, ' nonzero:', n_three)
print('metric blocks, all:', Nk**2, ' nonzero:', n_two)
print('auxiliary functions per cell, small and large set:',
      len(aux_small), n_aux)
print(f'largest integral (eV): {np.abs(W).max():.4f}')
print(f'largest fit error, small set (eV): {errors[0]:.5f}')
print(f'largest fit error, large set (eV): {errors[1]:.5f}')
print(f'fit by q against unrestricted fit (eV): {fit_difference:.1e}')
big_k, big_n, big_aux, size = 64, 20, 100, 16
print(f'storage case: Nk = {big_k}, n = {big_n}, n_aux = {big_aux},',
      f'{size} bytes per number')
print(f'  all four-index (GB): {big_k**4 * big_n**4 * size / 1e9:.0f}')
print(f'  allowed four-index (GB): {big_k**3 * big_n**4 * size / 1e9:.1f}')
print('  allowed three-index (GB):',
      f'{big_k**2 * big_n**2 * big_aux * size / 1e9:.2f}')
print(f'  metric (GB): {big_k * big_aux**2 * size / 1e9:.4f}')
print('OK')
```

Output:

```
cell edges (angstrom): 3.0 2.5 2.5
k mesh: 3 2 1  Nk = 6
site of s Gaussian (angstrom): 0.0 0.0 0.0
site of p_x Gaussian (angstrom): 1.2 0.5 0.3
exponents s, p_x (angstrom^-2): 1.0 0.8
grid points per cell and axis: 12
Coulomb constant (eV angstrom): 14.3996
kernel test, grid (eV): 0.666211
kernel test, lattice sum (eV): 0.666211
largest change on finer grid (eV): 7.1e-15
k1 = (0.3333, 0.0000, 0.0000)  k2 = (0.6667, 0.5000, 0.0000)  k3 = (0.6667, 0.0000, 0.0000)
k4, -k1+k2-k3+k4, largest |integral| in block (eV):
  (0.0000, 0.0000, 0.0000) (-0.3333, 0.5000, 0.0000) 2.12e-16
  (0.0000, 0.5000, 0.0000) (-0.3333, 1.0000, 0.0000) 2.77e-16
  (0.3333, 0.0000, 0.0000) (0.0000, 0.5000, 0.0000) 3.60e-16
  (0.3333, 0.5000, 0.0000) (0.0000, 1.0000, 0.0000) 1.77e+00
  (0.6667, 0.0000, 0.0000) (0.3333, 0.5000, 0.0000) 3.52e-17
  (0.6667, 0.5000, 0.0000) (0.3333, 1.0000, 0.0000) 3.89e-16
(ss|ss) of surviving block, direct (eV): 1.713557
(ss|ss) from site sum (eV): 1.713557
(ss|ss) density fitted (eV): 1.713538
four-index blocks, all: 1296
four-index blocks, nonzero: 216
  of these with nonzero reciprocal vector: 102
four-index blocks, nonzero, shifted mesh: 216
largest forbidden integral (eV): 2.6e-15
smallest allowed block maximum (eV): 0.5805
one point removed: M = 5, M^3 = 125, nonzero = 105
displacement of one Gaussian (angstrom): 0.1
largest forbidden integral then (eV): 0.0817
three-index blocks, all: 216  nonzero: 36
metric blocks, all: 36  nonzero: 6
auxiliary functions per cell, small and large set: 12 20
largest integral (eV): 7.7693
largest fit error, small set (eV): 0.03488
largest fit error, large set (eV): 0.00918
fit by q against unrestricted fit (eV): 2.1e-14
storage case: Nk = 64, n = 20, n_aux = 100, 16 bytes per number
  all four-index (GB): 42950
  allowed four-index (GB): 671.1
  allowed three-index (GB): 2.62
  metric (GB): 0.0102
OK
```
